# Correlated Number and Mobility Fluctuations in Transistor Drain-Current Noise: test program

```python
"""
Result under test: capture of one electron by an oxide trap changes the
drain current, on average over the positions of the trap and fixed charges,
by dI/I = -G/A, where
  G = R*(1-z/t)*(1/N + dln(mu)/dN) + s*mu*alpha(z),
and many independent traps that exchange electrons only with the channel,
each taken to have this mean amplitude, give approximately
  S_I/I^2 = kT*N_T*lambda/(A*f) * G(z_f)^2, averaged over trap types.
The variance of the amplitude from interference between scattering by a trap
and by nearby fixed charges adds to the noise and is not included.
Symbols: N carrier density, mu mobility, z trap depth, t oxide thickness,
A channel area, s=+1 acceptor, s=-1 donor, R screening fraction,
alpha Coulomb-scattering coefficient, N_T trap density per volume and energy,
lambda tunnelling length, z_f=lambda*log(1/(2*pi*f*tau0)).
Hartree atomic units, except frequency in Hz and trap times in s.
"""
import numpy as np
from math import comb
from scipy import constants as sc
from scipy.special import expit, jv, yv, j0
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline

hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
temperature = 300.0
kT = sc.k * temperature / hartree
mass, degeneracy = 0.19, 4
kappa_si, kappa_ox = 11.7, 3.9
t_ox, w_dep = 100.0, 500.0
dos = degeneracy * mass / (2*np.pi)
c_ox = kappa_ox / (4*np.pi*t_ox)
c_dep = kappa_si / (4*np.pi*w_dep)
c_sum = c_ox + c_dep
mu_background = 8000.0
tau_background = mass * mu_background
fixed_charge = 5e-6
n_main = 2e-4
area = 1e10
trap_density = 4e-7
tunnel_length = 2.0
tau0 = 1e-10
freq = 100.0


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b-a)*(x+1)/2, w*(b-a)/2


U, WU = gauss(0, 1, 24)
TH, WTH = gauss(0, np.pi, 32)
X60, W60 = gauss(0, 1, 60)


def zeta_of(n):
    return kT*np.log(np.expm1(n/(dos*kT)))


def polarization(q, zeta):
    q = np.asarray(q, float)
    e = q[..., None]**2/(8*mass)*(1-U**2)
    return dos*np.sum(WU*expit((zeta-e)/kT), axis=-1)


def screened(q, z, zeta):
    lever = ((np.exp(-q*z)-np.exp(-q*(2*t_ox-z)))
             / (-np.expm1(-2*q*t_ox)))
    d = q*(kappa_si/np.tanh(q*w_dep)
           + kappa_ox/np.tanh(q*t_ox))/(4*np.pi)
    return lever/(d+polarization(q, zeta))


def born_rate(energy, z, zeta):
    k = np.sqrt(2*mass*np.asarray(energy, float))
    q = 2*k[..., None]*np.sin(TH/2)
    v = screened(q, z, zeta)
    return mass/np.pi*np.sum(WTH*v**2*(1-np.cos(TH)), axis=-1)


def energy_mesh(n):
    zeta = zeta_of(n)
    top = max(zeta, 0)+30*kT
    e = top*X60
    f = expit((zeta-e)/kT)
    weight = W60*e*f*(1-f)
    return zeta, e, weight/weight.sum()


def relaxation(n, centres=()):
    zeta, e, weight = energy_mesh(n)
    inverse = 1/tau_background + fixed_charge*born_rate(e, 0.0, zeta)
    for density, depth in centres:
        inverse = inverse + density*born_rate(e, depth, zeta)
    return zeta, e, weight, 1/inverse


def mobility(n, centres=()):
    _, _, weight, tau = relaxation(n, centres)
    return np.sum(weight*tau)/mass


def alpha_of(n, z):
    zeta, e, weight, tau = relaxation(n)
    gamma = born_rate(e, z, zeta)
    return mass*np.sum(weight*tau**2*gamma)/np.sum(weight*tau)**2


def dlnmu_dn(n):
    h = 1e-3*n
    return (np.log(mobility(n+h))-np.log(mobility(n-h)))/(2*h)


def screening_fraction(n):
    p0 = dos*expit(zeta_of(n)/kT)
    return p0/(p0+c_sum)


def amplitudes(n, depths):
    z = np.asarray(depths, float)
    number = (screening_fraction(n)*(1-z/t_ox)
              * (1/n+dlnmu_dn(n)))
    mob = mobility(n)*np.array([alpha_of(n, d) for d in z])
    return number, mob


zeta_main = zeta_of(n_main)
z_f = tunnel_length*np.log(1/(2*np.pi*freq*tau0))

# Electrostatics: finite-volume Poisson equation with a screening sheet.
def poisson_sheet(q, depth, pol, h=0.5):
    z = np.arange(-t_ox+h, w_dep-h/2, h)
    left = np.where(z-h/2 < 0, kappa_ox, kappa_si)
    right = np.where(z+h/2 < 0, kappa_ox, kappa_si)
    matrix = np.diag((left+right)/h+q*q*h*(left+right)/2)
    matrix -= np.diag(right[:-1]/h, 1)+np.diag(left[1:]/h, -1)
    sheet = np.argmin(abs(z))
    matrix[sheet, sheet] += 4*np.pi*pol
    source = np.zeros(len(z))
    source[np.argmin(abs(z+depth))] = 4*np.pi
    return np.linalg.solve(matrix, source)[sheet]


for q in (0.005, 0.03, 0.08):
    pol = float(polarization(q, zeta_main))
    direct = poisson_sheet(q, 30.0, pol)
    assert abs(direct/screened(q, 30.0, zeta_main)-1) < 2e-3
pol0 = dos*expit(zeta_main/kT)
lost = pol0*poisson_sheet(1e-7, 30.0, pol0)
assert abs(lost/(screening_fraction(n_main)*0.7)-1) < 1e-5

# Polarization directly from its momentum-space definition.
kmax = 0.18
step = 2*kmax/500
kk = -kmax+(np.arange(500)+0.5)*step
kx, ky = np.meshgrid(kk, kk, indexing="ij")
for q in (0.01, 0.04, 0.08):
    em = ((kx-q/2)**2+ky**2)/(2*mass)
    ep = ((kx+q/2)**2+ky**2)/(2*mass)
    df = expit((zeta_main-em)/kT)-expit((zeta_main-ep)/kT)
    direct = degeneracy*np.sum(df/(ep-em))*step**2/(4*np.pi**2)
    assert abs(direct/polarization(q, zeta_main)-1) < 1e-3

# Partial waves test the Born rate for a weak charge and measure its error at
# full charge, at two energies for density n_main and trap depth z_f only.
r_half = 1+0.5*np.arange(2401)
edges = np.linspace(0, 0.8, 41)
panels = [gauss(a, b, 40) for a, b in zip(edges[:-1], edges[1:])]
qv = np.concatenate([p[0] for p in panels])
wq = np.concatenate([p[1] for p in panels])
potential = (j0(np.outer(r_half, qv))
             @ (wq*qv*screened(qv, z_f, zeta_main)))/(2*np.pi)


def partial_wave_rates(energy, charges):
    k = np.sqrt(2*mass*energy)
    orders = np.arange(16)
    bj = jv(orders[None, :], k*r_half[:, None])
    by = yv(orders[None, :], k*r_half[:, None])
    charge = np.asarray(charges)[:, None]
    phase = np.zeros((len(charges), len(orders)))

    def slope(i, d):
        wave = bj[i]*np.cos(d)-by[i]*np.sin(d)
        return -np.pi*mass*r_half[i]*charge*potential[i]*wave**2

    for i in range(0, len(r_half)-2, 2):
        a = slope(i, phase)
        b = slope(i+1, phase+a/2)
        c = slope(i+1, phase+b/2)
        d = slope(i+2, phase+c)
        phase = phase+(a+2*b+2*c+d)/6
    return 4/mass*np.sum(np.sin(np.diff(phase, axis=1))**2, axis=1)


born_ratios = []
for multiple in (1, 3):
    energy = multiple*kT
    rates = partial_wave_rates(energy, [1e-3, 1.0, -1.0])
    born = born_rate(energy, z_f, zeta_main)
    assert abs(rates[0]/1e-6/born-1) < 0.01
    born_ratios.append((multiple, rates[1]/born, rates[2]/born))

# A local conductivity change enters through its area average.
def network_current(gx, gy):
    nx, ny = gy.shape[0], gx.shape[1]
    matrix = np.zeros((nx*ny, nx*ny))
    rhs = np.zeros(nx*ny)
    for i in range(nx):
        for j in range(ny):
            a = i*ny+j
            matrix[a, a] += gx[i, j]+gx[i+1, j]
            if i == 0:
                rhs[a] += gx[i, j]
            if i < nx-1:
                b = a+ny
                matrix[a, b] -= gx[i+1, j]
                matrix[b, a] -= gx[i+1, j]
            if j < ny-1:
                b, g = a+1, gy[i, j]
                matrix[a, a] += g
                matrix[b, b] += g
                matrix[a, b] -= g
                matrix[b, a] -= g
    v = np.linalg.solve(matrix, rhs).reshape(nx, ny)
    return np.sum(gx[0]*(1-v[0]))


gx0, gy0 = np.ones((21, 14)), np.ones((20, 13))
base_current = network_current(gx0, gy0)
for i, j in ((2, 1), (10, 7)):
    gx, gy = gx0.copy(), gy0.copy()
    gx[i:i+4, j:j+3] -= 1e-3
    gy[i:i+3, j:j+2] -= 1e-3
    change = network_current(gx, gy)/base_current-1
    assert abs(change/(-1e-3*12/gx.size)-1) < 0.01

# Nonlinear gate-charge solution and differentiated current.
def carriers(charge_shift=0.0, gate_shift=0.0):
    target = (zeta_main+n_main/c_sum
              + (c_ox*gate_shift+charge_shift)/c_sum)
    return brentq(lambda n: zeta_of(n)+n/c_sum-target,
                  0.5*n_main, 1.5*n_main, xtol=1e-18, rtol=1e-13)


def log_current(charge_shift=0.0, gate_shift=0.0, centres=()):
    n = carriers(charge_shift, gate_shift)
    return np.log(n*mobility(n, centres))


number_main, mob_main = [x[0] for x in amplitudes(n_main, [z_f])]
lever_main = 1-z_f/t_ox
h_gate = 1e-4
gm_over_i = (log_current(gate_shift=h_gate)
             - log_current(gate_shift=-h_gate))/(2*h_gate)
for sign in (1, -1):
    h = 1e-8
    plus = log_current(-h*lever_main, centres=[(sign*h, z_f)])
    minus = log_current(h*lever_main, centres=[(-sign*h, z_f)])
    direct = -(plus-minus)/(2*h)
    scale = number_main+mob_main
    assert abs(direct-(number_main+sign*mob_main)) < 1e-3*scale
    gate_form = gm_over_i*lever_main/c_ox+sign*mob_main
    assert abs(direct-gate_form) < 1e-3*scale

# Enumerate all occupation counts of a small mixed set of traps, with
# scattering rates averaged over the positions of the charges.
small_area, n_acc, n_don, fill = 1e7, 6, 4, 0.3
weights, total, number_only, scatter_only = [], [], [], []
for a in range(n_acc+1):
    for d in range(n_don+1):
        weights.append(comb(n_acc, a)*comb(n_don, d)
                       * fill**(a+d)*(1-fill)**(n_acc+n_don-a-d))
        shift = -(a+d)*lever_main/small_area
        centre = [((a+n_don-d)/small_area, z_f)]
        total.append(log_current(shift, centres=centre))
        number_only.append(log_current(shift))
        scatter_only.append(log_current(centres=centre))
weights = np.array(weights)


def covariance(x, y):
    x, y = np.array(x), np.array(y)
    return np.sum(weights*(x-weights@x)*(y-weights@y))


predicted_var = fill*(1-fill)/small_area**2*(
    n_acc*(number_main+mob_main)**2
    + n_don*(number_main-mob_main)**2)
enumerated_var = covariance(total, total)
assert abs(enumerated_var/predicted_var-1) < 0.03
correlation = covariance(number_only, scatter_only)/np.sqrt(
    covariance(number_only, number_only)
    * covariance(scatter_only, scatter_only))
assert abs(correlation-(n_acc-n_don)/(n_acc+n_don)) < 0.01

# Two-state master equation gives the spectrum of one trap.
for p in (0.2, 0.7):
    rate, omega = 300.0, 2*np.pi*freq
    generator = rate*np.array([[-p, 1-p], [p, -(1-p)]])
    initial = np.array([-(1-p)*p, p*(1-p)])
    transform = np.linalg.solve(
        1j*omega*np.eye(2)-generator, initial)
    direct = 4*transform[1].real
    lorentz = 4*p*(1-p)/rate/(1+(omega/rate)**2)
    assert abs(direct/lorentz-1) < 1e-12

# Full depth and energy quadrature of independent traps with mean amplitude G.
z_nodes = np.linspace(0, t_ox, 41)
z_fine = np.linspace(0, t_ox, 4001)
tau_fine = tau0*np.exp(z_fine/tunnel_length)
trap_e = np.linspace(-25*kT, 25*kT, 1001)
occupation = expit(-trap_e/kT)
energy_factor = np.trapezoid(occupation*(1-occupation), trap_e) \
    if hasattr(np, "trapezoid") else \
    np.trapz(occupation*(1-occupation), trap_e)


def integrate_depth(y):
    dz = z_fine[1]-z_fine[0]
    return dz*(np.sum(y)-(y[0]+y[-1])/2)


def full_noise(f, g_squared):
    kernel = 4*tau_fine/(1+(2*np.pi*f*tau_fine)**2)
    return (trap_density*energy_factor/area
            * integrate_depth(kernel*g_squared(z_fine)))


def local_noise(f, g2):
    return kT*trap_density*tunnel_length*g2/(area*f)


def noise_slope(g2):
    high, low = full_noise(freq*1.05, g2), full_noise(freq/1.05, g2)
    return np.log(high/low)/(2*np.log(1.05))


def squared_splines(n):
    number, mob = amplitudes(n, z_nodes)
    return [CubicSpline(z_nodes, (number+s*mob)**2)
            if s else CubicSpline(z_nodes, number**2)
            for s in (0, 1, -1)]


g2_number, g2_acc, g2_don = squared_splines(n_main)
full_values, local_values, slopes = [], [], []
for g2 in (g2_number, g2_acc, g2_don):
    full = full_noise(freq, g2)
    correction = np.pi**2*tunnel_length**2/8*g2(z_f, 2)
    corrected = local_noise(freq, g2(z_f)+correction)
    assert abs(full/corrected-1) < 0.04
    full_values.append(full)
    local_values.append(local_noise(freq, g2(z_f)))
    slopes.append(noise_slope(g2))
assert abs(full_values[1]/local_values[1]-1) < 0.03
for g2, slope in ((g2_number, slopes[0]), (g2_acc, slopes[1])):
    expected = -1-tunnel_length*g2(z_f, 1)/g2(z_f)
    assert abs(slope-expected) < 0.01

mu_main = mobility(n_main)
alpha_main = alpha_of(n_main, z_f)
mu_unit = sc.e*bohr**2/sc.hbar*1e4
alpha_unit = sc.hbar/sc.e
volt_unit = hartree/sc.e
print(f"temperature = {temperature:.0f} K; kT = {kT:.6e} Ha")
print(f"mass = {mass:.2f} m_e; spin-valley degeneracy = {degeneracy}")
print(f"permittivity Si, SiO2 = {kappa_si:.1f}, {kappa_ox:.1f} (relative)")
print(f"oxide thickness, depletion width = {t_ox:.0f}, {w_dep:.0f} a0")
print(f"carrier density N = {n_main:.3e} a0^-2")
print(f"N converted = {n_main/(bohr*100)**2:.3e} cm^-2")
print(f"fixed interface charge density = {fixed_charge:.3e} a0^-2")
print(f"background mobility = {mu_background:.1f} a.u.")
print(f"channel area = {area:.3e} a0^2")
print(f"trap density N_T = {trap_density:.3e} a0^-3 Ha^-1")
print(f"tunnelling length = {tunnel_length:.2f} a0; tau0 = {tau0:.1e} s")
print(f"frequency = {freq:.1f} Hz; selected depth = {z_f:.3f} a0")
print(f"C_ox, C_d = {c_ox:.5e}, {c_dep:.5e} a.u.")
print(f"Pi(0) = {pol0:.5f} a.u.; R = {screening_fraction(n_main):.5f}")
print(f"lever factor 1-z/t = {lever_main:.5f}")
print(f"total mobility = {mu_main:.2f} a.u. = {mu_main*mu_unit:.2f} cm^2/(V s)")
print(f"dln(mu)/dN = {dlnmu_dn(n_main):.2f} a0^2; 1/N = {1/n_main:.2f} a0^2")
print(f"alpha = {alpha_main:.5f} a.u. = {alpha_main*alpha_unit:.4e} V s")
print(f"gm/I = {gm_over_i:.4f} a.u. = {gm_over_i/volt_unit:.4f} V^-1")
print(f"number amplitude = {number_main:.2f} a0^2")
print(f"mobility amplitude = {mob_main:.2f} a0^2")
print(f"G acceptor, donor = {number_main+mob_main:.2f}, "
      f"{number_main-mob_main:.2f} a0^2")
print(f"acceptor single-capture |dI/I| = {(number_main+mob_main)/area:.4e}")
for label, full, local, slope in zip(
        ("number only", "acceptor", "donor"),
        full_values, local_values, slopes):
    print(f"{label}: full, local S_I/I^2 = {full:.4e}, {local:.4e} Hz^-1; "
          f"log slope = {slope:.4f}")
mixed = (full_values[1]+full_values[2])/2
print(f"equal mixture: full S_I/I^2 = {mixed:.4e} Hz^-1")
gate_noise = full_values[1]/gm_over_i**2*volt_unit**2
print(f"acceptor input gate noise = {gate_noise:.4e} V^2/Hz")
for multiple, acceptor, donor in born_ratios:
    print(f"E/kT={multiple}: partial-wave/Born rate, acceptor={acceptor:.4f}, "
          f"donor={donor:.4f}")
print(f"small set: area={small_area:.1e} a0^2, acceptors={n_acc}, "
      f"donors={n_don}, filling={fill:.1f}")
print(f"small-set var(ln I): enumerated={enumerated_var:.5e}, "
      f"formula={predicted_var:.5e}")
print(f"small-set number-mobility correlation = {correlation:.5f}")
print("density scan at the same frequency: N in a0^-2; mu in a.u.;")
print("number and mobility amplitudes in a0^2; full S_I/I^2 in Hz^-1")
for n in (5e-5, 1e-4, 2e-4, 4e-4):
    number, mob = [x[0] for x in amplitudes(n, [z_f])]
    noise = [full_noise(freq, g) for g in squared_splines(n)]
    print(f"N={n:.1e} mu={mobility(n):.1f} number={number:.1f} mob={mob:.1f} "
          f"S_number={noise[0]:.3e} S_acc={noise[1]:.3e} S_don={noise[2]:.3e}")
print("OK")
```

Output:

```
temperature = 300 K; kT = 9.500435e-04 Ha
mass = 0.19 m_e; spin-valley degeneracy = 4
permittivity Si, SiO2 = 11.7, 3.9 (relative)
oxide thickness, depletion width = 100, 500 a0
carrier density N = 2.000e-04 a0^-2
N converted = 7.142e+12 cm^-2
fixed interface charge density = 5.000e-06 a0^-2
background mobility = 8000.0 a.u.
channel area = 1.000e+10 a0^2
trap density N_T = 4.000e-07 a0^-3 Ha^-1
tunnelling length = 2.00 a0; tau0 = 1.0e-10 s
frequency = 100.0 Hz; selected depth = 33.166 a0
C_ox, C_d = 3.10352e-03, 1.86211e-03 a.u.
Pi(0) = 0.09974 a.u.; R = 0.95257
lever factor 1-z/t = 0.66834
total mobility = 7378.61 a.u. = 313.91 cm^2/(V s)
dln(mu)/dN = 300.19 a0^2; 1/N = 5000.00 a0^2
alpha = 0.11330 a.u. = 7.4573e-17 V s
gm/I = 15.6691 a.u. = 0.5758 V^-1
number amplitude = 3374.35 a0^2
mobility amplitude = 835.97 a0^2
G acceptor, donor = 4210.32, 2538.37 a0^2
acceptor single-capture |dI/I| = 4.2103e-07
number only: full, local S_I/I^2 = 8.6730e-15, 8.6539e-15 Hz^-1; log slope = -0.9403
acceptor: full, local S_I/I^2 = 1.3736e-14, 1.3473e-14 Hz^-1; log slope = -0.8925
donor: full, local S_I/I^2 = 4.8043e-15, 4.8972e-15 Hz^-1; log slope = -1.0187
equal mixture: full S_I/I^2 = 9.2703e-15 Hz^-1
acceptor input gate noise = 4.1427e-14 V^2/Hz
E/kT=1: partial-wave/Born rate, acceptor=0.8963, donor=0.9585
E/kT=3: partial-wave/Born rate, acceptor=1.0619, donor=0.8978
small set: area=1.0e+07 a0^2, acceptors=6, donors=4, filling=0.3
small-set var(ln I): enumerated=2.78277e-07, formula=2.77482e-07
small-set number-mobility correlation = 0.19996
density scan at the same frequency: N in a0^-2; mu in a.u.;
number and mobility amplitudes in a0^2; full S_I/I^2 in Hz^-1
N=5.0e-05 mu=6439.6 number=13572.5 mob=3865.0 S_number=1.403e-13 S_acc=2.346e-13 S_don=7.054e-14
N=1.0e-04 mu=6986.2 number=6859.1 mob=1975.1 S_number=3.584e-14 S_acc=6.037e-14 S_don=1.780e-14
N=2.0e-04 mu=7378.6 number=3374.3 mob=836.0 S_number=8.673e-15 S_acc=1.374e-14 S_don=4.804e-15
N=4.0e-04 mu=7613.7 number=1655.6 mob=299.8 S_number=2.088e-15 S_acc=2.963e-15 S_don=1.373e-15
OK
```
